# Covalent weight and diradical character of a Hubbard-dimer imide pi bond: a program that tests the result

```python
"""Covalent (diradical) weight of a symmetric two-site Hubbard dimer.

Result under test, for two electrons in orthonormal orbitals a and b:
    w = (1 + u / sqrt(u**2 + 16)) / 2,    u = U / |t|
w: ground-state weight of the singlet with one electron on each site
t: hopping, U: on-site repulsion, V: intersite repulsion
K: direct exchange between sites, y: antibonding-orbital occupation
The reference side diagonalizes Hamiltonians built from fermion operators.
Energies are in eV in the worked example.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as elementary_charge


def make_annihilators(mode_count):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    result = []
    for target in range(mode_count):
        matrix = np.eye(1)
        for mode in range(mode_count):
            if mode < target:
                factor = parity
            elif mode == target:
                factor = lower
            else:
                factor = np.eye(2)
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


class FermionModel:
    """Orbital p has spin-up mode 2p and spin-down mode 2p+1."""

    def __init__(self, orbital_count):
        self.c = make_annihilators(2 * orbital_count)
        self.n_spin = [op.T @ op for op in self.c]
        self.n = [self.n_spin[2*p] + self.n_spin[2*p+1]
                  for p in range(orbital_count)]
        self.up = np.diag(sum(self.n_spin[0::2]))
        self.down = np.diag(sum(self.n_spin[1::2]))

    def hamiltonian(self, energies, hops, repulsions, pairs=()):
        c = self.c
        h = np.zeros_like(c[0])
        for p, energy in enumerate(energies):
            h += energy * self.n[p]
            h += repulsions[p] * self.n_spin[2*p] @ self.n_spin[2*p+1]
        for p, q, hopping in hops:
            for s in (0, 1):
                move = c[2*p+s].T @ c[2*q+s]
                h -= hopping * (move + move.T)
        for p, q, direct, exchange in pairs:
            h += direct * self.n[p] @ self.n[q]
            if exchange != 0:
                for s in (0, 1):
                    for r in (0, 1):
                        h += exchange * (c[2*p+s].T @ c[2*q+r].T
                                         @ c[2*p+r] @ c[2*q+s])
                pair_move = c[2*p].T @ c[2*p+1].T @ c[2*q+1] @ c[2*q]
                h += exchange * (pair_move + pair_move.T)
        return h

    def spectrum(self, h, up_count, down_count):
        chosen = np.where((np.rint(self.up) == up_count)
                          & (np.rint(self.down) == down_count))[0]
        values, vectors = np.linalg.eigh(h[np.ix_(chosen, chosen)])
        state = np.zeros(h.shape[0])
        state[chosen] = vectors[:, 0]
        return values, state

    def spin_dot(self, p, q):
        def components(orbital):
            raising = self.c[2*orbital].T @ self.c[2*orbital+1]
            z = (self.n_spin[2*orbital] - self.n_spin[2*orbital+1]) / 2
            return raising, z
        plus_p, z_p = components(p)
        plus_q, z_q = components(q)
        return z_p @ z_q + (plus_p @ plus_q.T + plus_p.T @ plus_q) / 2

    def one_per_site(self, p, q):
        return np.diag(((np.rint(np.diag(self.n[p])) == 1)
                        & (np.rint(np.diag(self.n[q])) == 1)).astype(float))


def mean(state, operator):
    return float(state @ operator @ state)


dimer = FermionModel(2)
vacuum = np.zeros(16)
vacuum[0] = 1.0
covalent_singlet = (dimer.c[0].T @ dimer.c[3].T
                    - dimer.c[1].T @ dimer.c[2].T) @ vacuum / np.sqrt(2)


def solve_dimer(t, U, V=0.0, K=0.0, offset=0.0, U_difference=0.0):
    """offset = energy(a)-energy(b); repulsions are U +/- U_difference."""
    h = dimer.hamiltonian([offset/2, -offset/2], [(0, 1, t)],
                          [U + U_difference, U - U_difference],
                          [(0, 1, V, K)])
    values, state = dimer.spectrum(h, 1, 1)
    triplet = dimer.spectrum(h, 2, 0)[0][0]
    return {"levels": values, "state": state, "triplet": triplet,
            "w": float(covalent_singlet @ state)**2}


def antibonding_occupation(state, t):
    sign = np.sign(t)
    total = 0.0
    for s in (0, 1):
        orbital = (dimer.c[s] - sign * dimer.c[2+s]) / np.sqrt(2)
        total += mean(state, orbital.T @ orbital)
    return total


def weight_formula(u):
    return (1 + u / np.sqrt(u*u + 16)) / 2


def character_formula(u):
    return 1 - 4 / np.sqrt(u*u + 16)


def lower_energy_formula(t, U):
    return (U - np.sqrt(U*U + 16*t*t)) / 2


# Spectrum, weights and observables against full diagonalization
largest_weight_error = 0.0
for t in (1.0, -0.7, 2.3):
    for u in (0.0, 0.4, 2.0, 5.0, 12.0, 50.0):
        U = u * abs(t)
        result = solve_dimer(t, U)
        state, w = result["state"], result["w"]
        low = lower_energy_formula(t, U)
        expected = np.sort([low, 0.0, U, U - low])
        assert np.allclose(result["levels"], expected, atol=1e-10)
        assert result["levels"][0] < result["triplet"]
        largest_weight_error = max(largest_weight_error,
                                   abs(w - weight_formula(u)))
        for site in (0, 1):
            double = dimer.n_spin[2*site] @ dimer.n_spin[2*site+1]
            assert abs(mean(state, double) - (1-w)/2) < 1e-10
            local_spin = mean(state, dimer.spin_dot(site, site))
            assert abs(local_spin - 0.75*w) < 1e-10
        correlation = mean(state, dimer.spin_dot(0, 1))
        assert abs(correlation + 0.75*w) < 1e-10
        y = antibonding_occupation(state, t)
        assert abs(y - character_formula(u)) < 1e-10
        assert abs((2*w-1)**2 + (1-y)**2 - 1) < 1e-10
        if u > 0:
            recovered = 2*(2*w-1) / np.sqrt(w*(1-w))
            assert abs(recovered/u - 1) < 1e-8
assert largest_weight_error < 1e-10

# Energy derivative, strict rise and both limiting laws
step = 1e-4
for u in (0.5, 2.0, 6.0, 15.0):
    above, below = solve_dimer(1.0, u+step), solve_dimer(1.0, u-step)
    energy_slope = (above["levels"][0] - below["levels"][0]) / (2*step)
    assert abs(energy_slope - (1 - solve_dimer(1.0, u)["w"])) < 1e-7
    weight_slope = (above["w"] - below["w"]) / (2*step)
    assert abs(weight_slope - 8/(u*u+16)**1.5) < 1e-7
    assert weight_slope > 0
small_u, large_u = 0.01, 200.0
small_coefficient = (solve_dimer(1.0, small_u)["w"] - 0.5) / small_u
large_coefficient = (1 - solve_dimer(1.0, large_u)["w"]) * large_u**2
assert abs(small_coefficient - 1/8) < 1e-5
assert abs(large_coefficient - 4) < 4e-3  # next term is relative 12/u**2

# Intersite repulsion, direct exchange and the single polarity parameter
for t, U, V, K in ((1.3, 7.0, 2.0, 0.3), (2.0, 9.0, 5.0, 0.1)):
    extended = solve_dimer(t, U, V, K)
    assert abs(extended["w"] - weight_formula((U-V)/t)) < 1e-10
    gap = extended["triplet"] - extended["levels"][0]
    assert abs(gap + lower_energy_formula(t, U-V) + 2*K) < 1e-10
mixed = solve_dimer(1.0, 5.0, offset=0.8, U_difference=0.6)
pure = solve_dimer(1.0, 5.0, offset=1.4)
assert abs(mixed["w"] - pure["w"]) < 1e-10
assert abs(mixed["w"] - solve_dimer(1.0, 5.0)["w"]) > 1e-3

# Round illustrative inputs, not fitted to a real tungsten-imide pi bond
t, U, V, K = 2.0, 10.0, 6.0, 0.2
hund, temperature = 0.5, 600.0
example = solve_dimer(t, U, V, K)
state = example["state"]
gap = example["triplet"] - example["levels"][0]
thermal_energy = boltzmann * temperature / elementary_charge
triplet_factor = 3 * np.exp(-gap / thermal_energy)
triplet_population = triplet_factor / (1 + triplet_factor)

print(f"Hopping t = {t:.2f} eV")
print(f"On-site repulsion U = {U:.2f} eV")
print(f"Intersite repulsion V = {V:.2f} eV")
print(f"Direct exchange K = {K:.2f} eV")
print(f"Effective repulsion U-V = {U-V:.2f} eV")
print(f"Ratio (U-V)/t = {(U-V)/t:.3f} (no unit)")
reduced = solve_dimer(t, U-V)
print(f"Lower singlet, U-V only = {reduced['levels'][0]:.4f} eV")
print(f"Upper singlet, U-V only = {reduced['levels'][-1]:.4f} eV")
print(f"Covalent weight w = {example['w']:.4f} (no unit)")
print(f"Ionic weight 1-w = {1-example['w']:.4f} (no unit)")
print(f"Diradical character y = {antibonding_occupation(state, t):.4f}"
      " (no unit)")
double_a = mean(state, dimer.n_spin[0] @ dimer.n_spin[1])
print(f"Double occupancy per site = {double_a:.4f} (no unit)")
print(f"Local spin <Sa^2> = {mean(state, dimer.spin_dot(0, 0)):.4f}"
      " hbar^2")
print(f"Spin correlation <Sa.Sb> = {mean(state, dimer.spin_dot(0, 1)):.4f}"
      " hbar^2")
print(f"Triplet gap with K = {gap:.4f} eV")
print(f"Largest error of w formula = {largest_weight_error:.1e} (no unit)")
print(f"(w-1/2)/u at u={small_u:g}: {small_coefficient:.6f} (no unit)")
print(f"(1-w)*u^2 at u={large_u:g}: {large_coefficient:.5f} (no unit)")
print("Table from diagonalization: u, w, y (no unit)")
for u in (0, 1, 2, 4, 8, 16, 32):
    row = solve_dimer(1.0, float(u))
    y = antibonding_occupation(row["state"], 1.0)
    print(f"u={u:2d}  w={row['w']:.4f}  y={y:.4f}")

print("Neglected effects for the example")
for offset in (1.0, 3.0):
    polar = solve_dimer(t, U, V, K, offset)
    charge = mean(polar["state"], dimer.n[1])
    print(f"N lower by {offset:.1f} eV: w={polar['w']:.4f} (no unit), "
          f"N pi electrons={charge:.4f}")
for scale in (0.9, 1.1):
    changed = solve_dimer(scale*t, U, V, K)
    print(f"Hopping {scale*t:.2f} eV: w={changed['w']:.4f} (no unit)")
print(f"Temperature = {temperature:.0f} K")
print(f"Thermal energy kT = {thermal_energy:.4f} eV")
print(f"Thermal triplet population = {triplet_population:.2e} (no unit)")

# Orbitals 0,1 form the first pi bond; 2,3 form the second.
# Orbitals 0,2 belong to the metal; 1,3 belong to nitrogen.
two_bonds = FermionModel(4)
single_projector = two_bonds.one_per_site(0, 1)
bond_spin_dot = two_bonds.spin_dot(0, 1)


def solve_two_bonds(offset, hund_exchange, inter_orbital):
    pairs = [(0, 2, inter_orbital, hund_exchange),
             (1, 3, inter_orbital, hund_exchange)]
    pairs += [(p, q, V, 0.0) for p in (0, 2) for q in (1, 3)]
    h = two_bonds.hamiltonian([offset/2, -offset/2]*2,
                              [(0, 1, t), (2, 3, t)], [U]*4, pairs)
    values, vector = two_bonds.spectrum(h, 2, 2)
    high_spin_values = two_bonds.spectrum(h, 3, 1)[0]
    assert high_spin_values[0] > values[0] + 1e-6
    singles = mean(vector, single_projector)
    singlet_part = singles/4 - mean(vector, bond_spin_dot)
    return singles, singlet_part


# With inter-orbital repulsion equal to V the two bonds must decouple
separate = solve_two_bonds(0.0, 0.0, V)
assert abs(separate[0] - weight_formula((U-V)/t)) < 1e-9
assert abs(separate[1] - separate[0]) < 1e-9

print(f"Hund exchange J = {hund:.2f} eV")
print(f"Inter-orbital repulsion U-2J = {U-2*hund:.2f} eV")
for offset in (0.0, 3.0):
    singles, singlet_part = solve_two_bonds(offset, hund, U-2*hund)
    print(f"Two pi bonds, N lower by {offset:.1f} eV (weights, no unit):")
    print(f"  one electron per site in one bond = {singles:.4f}")
    print(f"  its singlet-coupled part = {singlet_part:.4f}")

print("ALL CHECKS PASSED")
```

Running it gives:

```
Hopping t = 2.00 eV
On-site repulsion U = 10.00 eV
Intersite repulsion V = 6.00 eV
Direct exchange K = 0.20 eV
Effective repulsion U-V = 4.00 eV
Ratio (U-V)/t = 2.000 (no unit)
Lower singlet, U-V only = -2.4721 eV
Upper singlet, U-V only = 6.4721 eV
Covalent weight w = 0.7236 (no unit)
Ionic weight 1-w = 0.2764 (no unit)
Diradical character y = 0.1056 (no unit)
Double occupancy per site = 0.1382 (no unit)
Local spin <Sa^2> = 0.5427 hbar^2
Spin correlation <Sa.Sb> = -0.5427 hbar^2
Triplet gap with K = 2.0721 eV
Largest error of w formula = 1.0e-15 (no unit)
(w-1/2)/u at u=0.01: 0.125000 (no unit)
(1-w)*u^2 at u=200: 3.99880 (no unit)
Table from diagonalization: u, w, y (no unit)
u= 0  w=0.5000  y=0.0000
u= 1  w=0.6213  y=0.0299
u= 2  w=0.7236  y=0.1056
u= 4  w=0.8536  y=0.2929
u= 8  w=0.9472  y=0.5528
u=16  w=0.9851  y=0.7575
u=32  w=0.9961  y=0.8760
Neglected effects for the example
N lower by 1.0 eV: w=0.7108 (no unit), N pi electrons=1.0921
N lower by 3.0 eV: w=0.6106 (no unit), N pi electrons=1.2963
Hopping 1.80 eV: w=0.7428 (no unit)
Hopping 2.20 eV: w=0.7069 (no unit)
Temperature = 600 K
Thermal energy kT = 0.0517 eV
Thermal triplet population = 1.18e-17 (no unit)
Hund exchange J = 0.50 eV
Inter-orbital repulsion U-2J = 9.00 eV
Two pi bonds, N lower by 0.0 eV (weights, no unit):
  one electron per site in one bond = 0.6791
  its singlet-coupled part = 0.6699
Two pi bonds, N lower by 3.0 eV (weights, no unit):
  one electron per site in one bond = 0.6369
  its singlet-coupled part = 0.6303
ALL CHECKS PASSED
```
